# Why Circular Dipoles Emit Directionally into Evanescent Waves

**Q:** I place an atom just above a glass surface and excite it so that its dipole rotates in the plane perpendicular to the surface. The light collected in the glass beyond the critical angle goes mostly to one side. The surface has no preferred direction, so what chooses the side?

**A:** The rotation does. To see how, look at the field of a totally reflected wave. Let glass of real index $n$ fill $z<0$ and vacuum fill $z>0$. All fields vary as $e^{-i\omega t}$, and $k_0=\omega/c$. Take a wave in the glass with its electric field in the $xz$ plane (p polarization) and in-plane wavevector $sq$ along $x$, where $q>0$ and $s=\pm1$ is the propagation direction.

In vacuum the squared wavevector components must add to $k_0^2$. If $q>k_0$, the normal component is imaginary and the field varies as $e^{isqx-\kappa z}$, with
$$\kappa=\sqrt{q^2-k_0^2}.$$
There is no charge in the vacuum, so $\partial_xE_x+\partial_zE_z=0$, which gives
$$isqE_x-\kappa E_z=0,\qquad E_x=-\frac{i\kappa}{sq}E_z .$$
The longitudinal field $E_x$ is a quarter cycle out of phase with the normal field $E_z$. Multiplying both components by a common factor, I write the vacuum tail as
$$\mathbf f_s=(-i\kappa,\,0,\,sq)\,e^{isqx-\kappa z}.$$
Two out-of-phase perpendicular components make the field vector trace an ellipse. Reversing $s$ changes the sign of one component relative to the other, and so reverses the sense of rotation.

**Q:** Can that rotation be given a number and a sign?

**A:** For a complex vector $\mathbf F$ define the normalized spin $\mathbf S=\mathrm{Im}(\mathbf F^*\times\mathbf F)/|\mathbf F|^2$. Its $y$ component is
$$S_y=\frac{2\,\mathrm{Im}(F_z^*F_x)}{|\mathbf F|^2}.$$
For the tail, $F_z^*F_x=sq(-i\kappa)$, hence
$$S_f=-\frac{2s\kappa q}{q^2+\kappa^2}.$$
The spin is transverse to the propagation direction, and its sign is locked to $s$. Gauss's law supplies the quadrature and the decay direction supplies its sign. If the field instead decayed towards $-z$, we would replace $\kappa$ by $-\kappa$, and the spin would reverse.

For the emitter take
$$\mathbf d=\frac{\mu}{\sqrt2}(1,0,i\sigma),\qquad \sigma=\pm1,\quad \mu=|\mathbf d|.$$
The same definition gives $S_d=-\sigma$. The real part of $\mathbf d e^{-i\omega t}$ is proportional to $(\cos\omega t,0,\sigma\sin\omega t)$, so $\sigma=+1$ means rotation from $x$ towards $z$.

**Q:** Matching spins sounds plausible, but why should the emitted power care about them?

**A:** We can solve for the emission directly. I use Gaussian Maxwell equations with atomic units for charge, mass and action. For a magnetic field $H\hat{\mathbf y}$ and polarization $\mathbf P$,
$$\nabla\times\mathbf H=-ik_0(\varepsilon\mathbf E+4\pi\mathbf P),\qquad \nabla\times\mathbf E=ik_0\mathbf H,$$
with $\varepsilon=n^2$ in glass and 1 in vacuum. Since $\nabla\times(H\hat{\mathbf y})=(-\partial_zH,0,\partial_xH)$,
$$\varepsilon E_x=\frac{\partial_zH}{ik_0}-4\pi P_x,\qquad
\varepsilon E_z=-\frac{\partial_xH}{ik_0}-4\pi P_z.$$
Insert these in $\partial_zE_x-\partial_xE_z=ik_0H$ and multiply by $ik_0$:
$$\partial_z\frac{\partial_zH}{\varepsilon}+\partial_x\frac{\partial_xH}{\varepsilon}+k_0^2H
=4\pi ik_0\left[\partial_z\frac{P_x}{\varepsilon}-\partial_x\frac{P_z}{\varepsilon}\right].\tag{1}$$

Put the dipole in vacuum at height $h$ and keep one Fourier component $e^{isqx}$, with source amplitude $\mathbf p$. Then
$$H''-\kappa^2H=4\pi ik_0\left[p_x\delta'(z-h)-isq\,p_z\delta(z-h)\right].$$
The decaying solution of $g''-\kappa^2g=\delta(z-h)$ is $g=-e^{-\kappa|z-h|}/(2\kappa)$. Below the dipole its derivative is $g'=-e^{\kappa(z-h)}/2$. The source $\delta'$ produces $g'$, so the wave falling on the glass is
$$H_{\rm inc}=-\frac{2\pi ik_0}{\kappa}\left(\kappa p_x-isq\,p_z\right)e^{\kappa(z-h)}.\tag{2}$$
The bracket is an overlap with the totally reflected mode at the same in-plane wavevector:
$$\mathbf p\cdot(i\kappa,0,sq)=i(\kappa p_x-isq\,p_z).$$
The vector on the left is the complex conjugate of the polarization of $\mathbf f_s$. For the circular dipole,
$$P_s\propto(\kappa+s\sigma q)^2=(\kappa^2+q^2)(1+S_dS_f).$$
Parallel spins favour emission and antiparallel spins suppress it. The longitudinal and normal dipole components radiate in phase to one side and with opposite signs to the other.

**Q:** What contrast should I measure between the two sides?

**A:** In the plane of rotation, compare the same glass angle on both sides. Subtracting and adding the two squares gives
$$D=\frac{P_+-P_-}{P_++P_-}
=\frac{4\sigma\kappa q}{2(\kappa^2+q^2)}
=\frac{2\sigma\kappa q}{q^2+\kappa^2}.\tag{3}$$
The glass angle $\theta$, measured from the normal, fixes $q=nk_0\sin\theta$. Height and transmission multiply both directions equally, so they cancel from $D$.

For $n=1.5$ the critical angle is $41.81^\circ$. At $60^\circ$, $q/k_0=1.2990$ and $\kappa/k_0=0.8292$, so for $\sigma=+1$
$$D=\frac{2(1.2990)(0.8292)}{1.2990^2+0.8292^2}=0.907.$$
The power ratio is $(1+D)/(1-D)=20.5$. At $45^\circ$ the contrast is 0.600 and the ratio is 4.00.

Just beyond the critical angle $D\simeq2\sigma\kappa/k_0$, which vanishes with $\kappa$. Towards grazing propagation in the glass, $q\to nk_0$ and
$$|D|\to\frac{2n\sqrt{n^2-1}}{2n^2-1}=0.958,$$
although the transmitted power density vanishes there. Since
$$1-|D|=\frac{(q-\kappa)^2}{q^2+\kappa^2},$$
a circular dipole has a nonzero backward signal throughout the range $k_0<q<nk_0$.

**Q:** Can I remove the remaining backward signal?

**A:** At a chosen glass angle in the plane of rotation, yes, with an elliptical dipole. Set $p_z/p_x=i\sigma\kappa/q$. The bracket in (2) becomes $\kappa p_x(1+s\sigma)$, which is zero for $s=-\sigma$. At $60^\circ$ the required axis ratio is $|p_z/p_x|=0.638$. Because $\kappa/q$ depends on angle, this ellipse does not cancel the backward wave at other supercritical angles.

**Q:** How do I know that evanescence matters, rather than the mere presence of a rotating dipole near glass?

**A:** Follow the light through the critical angle. For $q<k_0$ the wave reaching the glass from the dipole is an ordinary downward plane wave. Its normal wavenumber is $k_z=\sqrt{k_0^2-q^2}$, and $e^{\kappa(z-h)}$ becomes $e^{-ik_z(z-h)}$ when $\kappa=-ik_z$. The amplitude in (2) changes to
$$\kappa p_x-isq\,p_z=-i(k_zp_x+sq\,p_z).$$
For a circular dipole the squared modulus is proportional to $|k_z+is\sigma q|^2=k_0^2$, the same for both directions.

A linear dipole tilted by $45^\circ$, with $p_x=p_z$, behaves the other way round. Below the critical angle it gives $(k_z+sq)^2$; above it gives $|\kappa-isq|^2=\kappa^2+q^2$, independent of $s$. At glass angles of $30^\circ$ and $60^\circ$ its contrasts are 0.992 and zero. Those of the circular dipole are zero and 0.907. A field with in-phase components distinguishes linear tilts; a field in quadrature distinguishes rotation senses.

This statement concerns light sent into the glass. Upward emission contains a direct wave and a reflected one. With $\rho=r_pe^{2ik_zh}$, where $r_p$ is the magnetic-field reflection coefficient, the circular-dipole amplitude is proportional to
$$-k_z(1-\rho)+is\sigma q(1+\rho).$$
Its squared modulus contains the direction-dependent term $4s\sigma k_zq\,\mathrm{Im}\rho$. Interference can therefore produce directionality without evanescence. In the example below the upward contrast is 0.181 at $q/k_0=0.5$.

**Q:** My objective collects many angles. How much light goes to each side in total?

**A:** We need absolute rates and all azimuths $\phi$. Let $d_q$ and $d_t$ be the in-plane dipole components along and across the in-plane wavevector. Let $K=\sqrt{n^2k_0^2-q^2}$ be the normal wavenumber in glass.

For p waves, write the vacuum field near the surface as $a(e^{\kappa z}+re^{-\kappa z})$ and the glass field as $be^{-iKz}$. Continuity of $H$ and $\partial_zH/\varepsilon$ gives
$$a(1+r)=b,\qquad \kappa a(1-r)=-iKb/n^2.$$
Divide the second equation by $\kappa$ and add the first:
$$b=\frac{2n^2\kappa}{n^2\kappa-iK}\,a.$$
A transition with matrix element $\mathbf d=\langle g|\hat{\mathbf d}|e\rangle$ radiates, in weak coupling, at the rate of a classical dipole of amplitude $2\mathbf d$, with power divided by the photon energy $\omega$. The factor 2 arises because $\mathbf d e^{-i\omega t}$ plus its conjugate is $\mathrm{Re}(2\mathbf d e^{-i\omega t})$. In free space this turns the classical power $\omega^4|2\mathbf d|^2/(3c^3)$ into the familiar rate
$$\Gamma_0=\frac{4\omega^3\mu^2}{3c^3}.$$

Equation (2), with $\mathbf p=2\mathbf d$, now gives
$$|b|^2=\frac{64\pi^2k_0^2n^4e^{-2\kappa h}}{K^2+n^4\kappa^2}\,|\kappa d_q-iqd_z|^2.$$
The downward flux is $(c/8\pi)(K/n^2k_0)|b|^2$. Fourier integration contributes $1/(4\pi^2)$, and division by $\omega=ck_0$ converts power to photon rate. The p contribution is therefore
$$\frac{d\Gamma_p}{d^2q}=\frac{2n^2K e^{-2\kappa h}}{\pi(K^2+n^4\kappa^2)}|\kappa d_q-iqd_z|^2.$$

For s waves the electric field lies across the in-plane wavevector and obeys $E''-\kappa^2E=-8\pi k_0^2d_t\delta(z-h)$. Its incident amplitude at the surface is $a=4\pi k_0^2d_te^{-\kappa h}/\kappa$. Continuity of $E$ and $E'$ gives $b=2\kappa a/(\kappa-iK)$, and the flux is $(c/8\pi)(K/k_0)|b|^2$. Thus
$$\frac{d\Gamma_s}{d^2q}=\frac{2k_0^2K e^{-2\kappa h}}{\pi(K^2+\kappa^2)}|d_t|^2.$$

For the circular dipole, $d_q=\mu\cos\phi/\sqrt2$ and $d_t=-\mu\sin\phi/\sqrt2$. Over the forward half-plane, $-\pi/2<\phi<\pi/2$, the integrals of $\cos^2\phi$, $\sin^2\phi$, $\cos\phi$ and 1 are $\pi/2$, $\pi/2$, 2 and $\pi$. In the backward half only the integral of $\cos\phi$ changes sign. Therefore
$$\int(\kappa\cos\phi+\sigma q)^2d\phi=\frac{\pi\kappa^2}{2}+\pi q^2\pm4\sigma\kappa q,$$
with the upper sign for forward emission. The s wave adds equally to both halves.

**Q:** What does that give for a definite emitter?

**A:** Take round model parameters: $\omega=0.05$ hartree, $\mu=2\,e$ bohr, $n=1.5$, $h=1000$ bohr and $\sigma=+1$. With $c=137.036$,
$$\Gamma_0=\frac{4(0.05)^3(2)^2}{3(137.036)^3}=2.591\times10^{-10}\ \text{atomic units}.$$
This is a free lifetime of 93.4 ns. The vacuum wavelength is 911 nm.

In units of $\Gamma_0$, supercritical emission into the glass is 0.526 forward and 0.228 backward. The half-space contrast is
$$\frac{0.5257-0.2275}{0.5257+0.2275}=0.396,$$
well below the value at $60^\circ$ in the plane of rotation. Subcritical emission into glass adds 0.403 and upward emission adds 0.285. The total is 1.441, of which 52% is supercritical. If you want high contrast, restrict both the azimuth and the polar angle.

**Q:** Would moving the emitter closer to the surface fix the low half-space contrast?

**A:** It helps, but only up to a limit. Put $x=\kappa/k_0$, so $q/k_0=\sqrt{1+x^2}$. The ratio of the s prefactor to the p prefactor, after removing $k_0^2$, is
$$\frac{K^2+n^4\kappa^2}{n^2(K^2+\kappa^2)}=\frac{1+(n^2+1)x^2}{n^2},$$
where I used $K^2=k_0^2(n^2-1-x^2)$. Dividing the forward-backward difference by the sum at fixed $x$ gives, for $\sigma=+1$,
$$R(x)=\frac{4x\sqrt{1+x^2}}{\pi(A+Bx^2)},\quad A=1+\frac1{2n^2},\quad B=2+\frac1{2n^2}.$$
With $u=x^2$, the derivative of $\ln R$ with respect to $u$ is
$$\frac{1+2u}{2u(1+u)}-\frac{B}{A+Bu}
=\frac{A+(2A-B)u}{2u(1+u)(A+Bu)}.$$
Since $2A-B=1/(2n^2)>0$, $R$ increases with $\kappa$.

The measured contrast is an average of $R$, weighted by the emission rate at each $\kappa$. That weight contains $e^{-2\kappa h}$, so raising the emitter shifts it towards small $\kappa$ and lowers the contrast. The values at 200, 1000 and 4000 bohr are 0.413, 0.396 and 0.328. Even in the limit $h\to0$ of these formulas, the weight stays spread over all $\kappa$ up to $k_0\sqrt{n^2-1}$, and the contrast reaches only 0.417. That is well below the largest value at a single $\kappa$, $R(\sqrt{n^2-1})\simeq0.534$. Very far from the surface, $\kappa$ of order $1/h$ dominates and the contrast tends to zero.

**Q:** A half-space has a continuum of waves. Does the argument survive for a real guided mode?

**A:** Yes. Consider a slab waveguide and a line dipole parallel to $y$, in vacuum at position $h$ above the slab. A bound p-polarized mode has $H=\varphi(z)e^{\pm i\beta x}$, with real $\varphi$ and
$$\left(\frac{\varphi'}{\varepsilon}\right)'+k_0^2\varphi=\frac{\beta^2}{\varepsilon}\varphi.$$
Multiply (1) by $\varphi$, integrate over $z$, and integrate by parts twice. Let $N=\int\varphi^2/\varepsilon\,dz$, and let $a(x)$ be the mode amplitude. The source derivative $\delta'(z-h)$ gives $-\varphi'(h)$, so
$$N(a''+\beta^2a)=-4\pi ik_0\left[p_x\varphi'(h)\delta(x)+p_z\varphi(h)\delta'(x)\right].$$
The outgoing solution for $\delta(x)$ is $e^{i\beta|x|}/(2i\beta)$. Its derivative brings down $is\beta$, where now $s=\mathrm{sgn}(x)$. Hence
$$a_s\propto-p_x\varphi'(h)-is\beta p_z\varphi(h).$$
In the tail $\varphi'=-\kappa\varphi$, with $\kappa=\sqrt{\beta^2-k_0^2}$, and the amplitude is again $\kappa p_x-is\beta p_z$. Equation (3) holds with $q$ replaced by $\beta$.

For a slab 10000 bohr thick, at the same frequency and index, the lowest such mode has $\beta/k_0=1.3366$ and $\kappa/k_0=0.8869$. This gives $D=0.9214$. A finite-difference calculation of the mode profile, followed by its numerical derivative at the dipole, gives the same four digits.

The result uses a single decaying tail. A second surface above the emitter would add a part growing with $z$, whose longitudinal component has the opposite phase, and the contrast would change. A channel guide also confines the field along $y$; Gauss's law then contains $\partial_yE_y$, so the simple ratio $\kappa/\beta$ need not hold.

**Q:** Which atomic state should I prepare to send light towards $+x$?

**A:** For a p state decaying to an s state, choose angular momentum $m=-1$ about the $+y$ axis. A p state with Cartesian coefficients $\mathbf v$ transforms as a vector, and $L_y\mathbf v=i\hat{\mathbf y}\times\mathbf v$. For $\mathbf v=(1,0,i)$,
$$i\hat{\mathbf y}\times\mathbf v=i(i,0,-1)=(-1,0,-i)=-\mathbf v.$$
The dipole matrix element to the s state is proportional to $\mathbf v$, so this is $\sigma=+1$. The state $m=+1$ reverses the preferred direction.

The surface can couple these sublevels. The rates above assume that a magnetic field along $y$ splits them by much more than both the decay rate and the surface-induced coupling, while the transition frequency stays close to $\omega$. They also assume weak coupling, a lossless glass with constant index near $\omega$, and an emitter much smaller than its distance from the surface. Surface level shifts are left out. The numerical output below lists the model parameters and the emission rates.

## Table of computed values

```
transition frequency = 0.050 hartree
transition dipole magnitude = 2.000 e bohr
glass index = 1.500 (dimensionless)
emitter height = 1000.0 bohr
speed of light = 137.035999 atomic units
vacuum wavenumber k0 = 3.648676e-04 bohr^-1
vacuum wavelength = 17220.45 bohr
vacuum wavelength, converted = 911.27 nm
free decay rate = 2.590626e-10 atomic units
free lifetime, converted = 93.371 ns
n=1 rate / free rate = 1.000000000
critical angle = 41.8103 degrees
angle (deg), q/k0, kappa/k0, contrast, P+/P-:
  45, 1.060660, 0.353553, 0.600000, 4.0000
  60, 1.299038, 0.829156, 0.907036, 20.5138
  75, 1.448889, 1.048465, 0.949871, 38.8974
grazing contrast limit = 0.958315
circular contrast at 30 deg = 0.000000
tilted linear contrast at 30 deg = 0.992157
tilted linear contrast at 60 deg = 0.000000
null dipole |dz/dx| at 60 deg = 0.638285
null dipole P-/P+ at 60 deg = 1.24e-32
upward contrast at q/k0=0.5 = 0.181245
Integrated rates in units of the free rate:
  evanescent to glass, forward = 0.525724
  evanescent to glass, backward = 0.227541
  subcritical to glass = 0.402987
  upward to vacuum = 0.285226
  total = 1.441477
evanescent fraction = 0.522564
evanescent half-space contrast = 0.395854
upward half-space contrast = 0.020560
height (bohr), half-space contrast, evanescent/free rate:
  200, 0.412616, 1.068007
  1000, 0.395854, 0.753265
  4000, 0.328043, 0.250716
slab thickness = 10000.0 bohr
slab beta/k0, analytic = 1.336606
slab beta/k0, grid = 1.336606
slab kappa/k0 = 0.886858
slab spin for +x, grid = -0.921390
slab spin for -x, grid = 0.921390
slab contrast, analytic = 0.921387
slab contrast, grid = 0.921390
```
